# Choosing the cell and splitting parameter for the Martyna–Tuckerman screening kernel: verification in Python

```python
# Martyna-Tuckerman (MT) screening kernel for an isolated charge in a periodic cell.
# Result under test: with fbar(G) = FFT of the minimum-image erf(a r)/r,
#   screen(G) = fbar(G) - 4 pi exp(-G^2/4a^2)/G^2,  screen(0) = fbar(0) + pi/a^2,
#   E = (1/2V) sum_G |rho(G)|^2 [4 pi/G^2 (G!=0) + screen(G)]
# is the energy with pair kernel 1/|s_MI| (s_MI = minimum-image separation). It equals the
# isolated energy if L_i >= 2 D_i (D_i = extent of rho); for one-signed rho it is too high
# otherwise, by (1/2) int C(s)[1/|s_MI| - 1/|s|], C = autocorrelation of rho.
# Symbols: a split parameter, h grid step, sig Gaussian width, d pair distance, w smearing.
# Lengths in angstrom, charges in e; KE = e^2/(4 pi eps0) in eV*angstrom.
import os
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from scipy.special import erf, erfc
from scipy.integrate import quad, dblquad
from scipy.constants import physical_constants as pc
from pyscf import gto, scf
from pyscf.gto.ft_ao import ft_aopair

BOHR = pc["Bohr radius"][0] * 1e10
HA = pc["Hartree energy in eV"][0]
KE = BOHR * HA
pi = np.pi
print(f"bohr = {BOHR:.6f} A, hartree = {HA:.5f} eV, e^2/(4 pi eps0) = {KE:.5f} eV A")

def ints(n):
    return np.rint(np.fft.fftfreq(n, 1.0 / n)).astype(int)

def mesh(N, step):
    return np.meshgrid(*[ints(n) * s for n, s in zip(N, step)], indexing="ij", sparse=True)

def erf_over_r(a, r):
    return np.where(r > 0, erf(a * r) / np.where(r > 0, r, 1.0), 2 * a / np.sqrt(pi))

def kernels(N, L, a):
    h = [l / n for l, n in zip(L, N)]
    x, y, z = mesh(N, h)
    fbar = np.fft.fftn(erf_over_r(a, np.sqrt(x*x + y*y + z*z))).real * np.prod(h)
    gx, gy, gz = mesh(N, [2 * pi / l for l in L])
    G2 = gx*gx + gy*gy + gz*gz
    G2[0, 0, 0] = 1.0
    coul = 4 * pi / G2
    screen = fbar - coul * np.exp(-G2 / (4 * a * a))
    coul[0, 0, 0] = 0.0
    screen[0, 0, 0] = fbar[0, 0, 0] + pi / a**2
    return fbar, coul, screen

def energy(rho2, kern, L):
    return 0.5 * np.sum(rho2 * kern) / np.prod(L)

def gauss_G(N, L, sig, charges):
    h = [l / n for l, n in zip(L, N)]
    x, y, z = mesh(N, h)
    rho = 0.0
    for q, z0 in charges:
        dz = z - z0 - L[2] * np.rint((z - z0) / L[2])
        rho = rho + q * np.exp(-(x*x + y*y + dz*dz) / (2*sig*sig)) / (2*pi*sig*sig)**1.5
    return np.fft.fftn(rho) * np.prod(h)

def lattice(m):
    n = np.arange(-m, m + 1)
    r = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2).ravel()
    return r[r > 0]

# analytic transform of erfc(a r)/r against radial quadrature
a = 1.3
for G in (0.5, 2.0, 5.0):
    num = 4*pi/G * quad(lambda r: erfc(a*r)*np.sin(G*r), 0, 8, limit=200)[0]
    assert abs(num - 4*pi/G**2 * (1 - np.exp(-G*G/(4*a*a)))) < 1e-8
assert abs(4*pi*quad(lambda r: r*erfc(a*r), 0, 8)[0] - pi/a**2) < 1e-9

# G=0 term and face kink in the unit cube
c0 = 3*np.log(2 + np.sqrt(3)) - pi/2
face = dblquad(lambda u, v: 0.5/np.sqrt(0.25 + u*u + v*v), -0.5, 0.5, -0.5, 0.5)[0]
assert abs(3*face - c0) < 1e-8
print(f"int_cube d3r/r / L^2: closed form {c0:.7f}, surface quadrature {3*face:.7f}")
for n, aL in ((32, 8.0), (32, 12.0), (64, 8.0)):
    scr = kernels((n,)*3, (1.0,)*3, aL)[2]
    ratio = (scr[0, 0, 0] - c0) / (-pi / (3*n*n))
    assert abs(ratio - 1) < 5e-3
    print(f"N={n} aL={aL:.0f}: screen(0)/L^2 = {scr[0,0,0]:.7f}, grid error/(-pi h^2/3) = {ratio:.4f}")
for m in (8, 9, 16):
    pred = -(4*pi/3) * (-1)**m * (0.5/64)**2 / np.sin(pi*m/64)**2
    assert abs(scr[m, 0, 0]/pred - 1) < 2e-2
    print(f"N=64 screen({m},0,0)/L^2 = {scr[m,0,0]:.4e}, kink law {pred:.4e}")

# window for a: one Gaussian charge
sig, Lc, n = 0.4, 8.0, 64
rho2 = abs(gauss_G((n,)*3, (Lc,)*3, sig, [(1.0, 0.0)]))**2
Eiso = 1 / (2*sig*np.sqrt(pi))
print(f"one Gaussian q=1 e, sig={sig} A, L={Lc} A, h={Lc/n} A: E_iso = {KE*Eiso:.6f} eV")
err = {}
for a in (0.375, 1.0, 12.0):
    _, coul, scr = kernels((n,)*3, (Lc,)*3, a)
    err[a] = energy(rho2, coul + scr, (Lc,)*3) - Eiso
b = (1/0.375**2 + 4*sig*sig)**-0.5
R = Lc * lattice(4)
img = 0.5*np.sum((erfc(b*R) - erfc(R/(2*sig)))/R)
s = np.arange(0, 6, 1e-3)
Cs = np.exp(-s*s/(4*sig*sig)) / (4*pi*sig*sig)**1.5
Kv, mult = np.unique(np.round(lattice(3)**2), return_counts=True)
ali = sum(0.5*mu*4*pi/K*np.sum(Cs*erf(12.0*s)*np.sin(K*s))*1e-3
          for K, mu in zip(2*pi*n/Lc*np.sqrt(Kv), mult))
assert abs(err[0.375]/img - 1) < 1e-5 and abs(err[1.0]) < 1e-10 and abs(err[12.0]/ali - 1) < 1e-5
print(f" a=0.375 1/A: error {KE*err[0.375]:.5e} eV, image sum {KE*img:.5e} eV (b={b:.4f} 1/A)")
print(f" a=1 1/A: |error| {KE*abs(err[1.0]):.1e} eV")
print(f" a=12 1/A: error {KE*err[12.0]:.5e} eV, alias quadrature {KE*ali:.5e} eV")

# sharp threshold: positive charges on a 5x5x5 block (D = 4h) against the direct pair sum
q = np.random.default_rng(1).random((5, 5, 5))
pts = np.indices((5, 5, 5)).reshape(3, -1).T.astype(float)
dist = np.linalg.norm(pts[:, None] - pts[None], axis=2)
Edir = 0.5 * q.ravel() @ erf_over_r(0.7, dist) @ q.ravel()
for nx in (5, 6, 7, 8, 9, 10):
    N = (nx, 8, 8)
    pad = np.zeros(N)
    pad[:5, :5, :5] = q
    Lb = tuple(float(v) for v in N)
    rel = energy(abs(np.fft.fftn(pad))**2, kernels(N, Lb, 0.7)[0], Lb)/Edir - 1
    assert (abs(rel) < 1e-12) if nx >= 8 else (rel > 1e-4)
    print(f"block D=4h, Lx={nx}h: E_FFT/E_pair - 1 = {rel:.3e}")

# two Gaussian charges on the z axis
sig, d, h, a, Lt = 0.2, 5.0, 0.1, 2.0, 4.0
sd = np.sqrt(2)*sig
Eself, Ecross = 1/(sig*np.sqrt(pi)), erf(d/(2*sig))/d
print(f"pair q=1 e, sig={sig} A, d={d} A, h={h} A, a={a} 1/A, Lx=Ly={Lt} A: E_iso = {KE*(Eself+Ecross):.6f} eV")
xg, wg = np.polynomial.legendre.leggauss(200)
rp, wr = 4*sd*(xg + 1), 4*sd*wg
Cperp = wr * rp * np.exp(-rp*rp/(2*sd*sd)) / sd**2
Cz = lambda z: np.exp(-(z - d)**2/(2*sd*sd)) / (sd*np.sqrt(2*pi))
for Lz in (7.0, 8.0, 9.0, 10.0, 11.0, 13.0):
    L = (Lt, Lt, Lz)
    N = tuple(int(round(l/h)) for l in L)
    _, coul, scr = kernels(N, L, a)
    rg = gauss_G(N, L, sig, [(1.0, d/2), (1.0, -d/2)])
    e = energy(abs(rg)**2, coul + scr, L) - Eself - Ecross
    if Lz < 12:
        half = (d + 8*sd - Lz/2)/2
        z, wz = Lz/2 + half*(xg + 1), half*wg
        dk = 1/np.hypot(rp[:, None], z - Lz) - 1/np.hypot(rp[:, None], z)
        pred = Cperp @ dk @ (wz*Cz(z))
        pred -= h*h/12 * Cz(Lz/2) * np.sum(Cperp*Lz/(rp*rp + Lz*Lz/4)**1.5)
        assert e > 0 and abs(e/pred - 1) < 1e-2
        print(f" Lz={Lz:.0f} A: error {KE*e:.5e} eV, quadrature {KE*pred:.5e} eV")
    if Lz == 7.0:
        closed = 1/(Lz - d) - 1/d
        ro = gauss_G(N, L, sig, [(1.0, d/2), (-1.0, -d/2)])
        eo = energy(abs(ro)**2, coul + scr, L) - Eself + Ecross
        assert abs(e - closed) < 1e-7 and abs(eo + closed) < 1e-7
        print(f" Lz=7 A: 1/(L-d)-1/d = {KE*closed:.5f} eV, opposite charges error {KE*eo:.5f} eV")
    if Lz == 13.0:
        assert abs(e) < 1e-8
        V = np.fft.ifftn(rg*(coul + scr)).real / h**3
        vg = lambda r: erf(r/(np.sqrt(2)*sig))/r
        dv_in = V[0, 0, 30] - vg(0.5) - vg(5.5)
        dv_out = V[0, 0, 55] - vg(3.0) - vg(8.0)
        assert abs(dv_in) < 1e-7 and abs(dv_out - (1/5 - 1/8)) < 1e-7
        print(f" Lz=13 A: |error| {KE*abs(e):.1e} eV; potential error z=3 A {KE*abs(dv_in):.1e} V, z=5.5 A {KE*dv_out:.5f} V")

# worked example: LiH, RHF/cc-pVDZ, charges smeared so that the interaction is erf(w r)/r
bond, w, h, aL, eps = 1.6, 2.0, 0.2, 8.0, 1e-3
zA, Z = np.array([-bond/2, bond/2]), np.array([3.0, 1.0])
mol = gto.M(atom=[["Li", (0, 0, zA[0]/BOHR)], ["H", (0, 0, zA[1]/BOHR)]],
            unit="Bohr", basis="cc-pvdz", verbose=0)
scf.hf.MUTE_CHKFILE = True
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
D = mf.make_rdm1()
wb = w*BOHR
with mol.with_range_coulomb(wb):
    eri = mol.intor("int2e")
Eee = 0.5*np.einsum("ij,ij", D, np.einsum("ijkl,kl->ij", eri, D))*HA
Een = 0.0
for i in range(2):
    with mol.with_rinv_origin(mol.atom_coord(i)), mol.with_rinv_zeta(wb*wb):
        Een -= Z[i]*np.einsum("ij,ij", D, mol.intor("int1e_rinv"))*HA
Enn = KE*(Z[0]*Z[1]*erf(w*bond)/bond + np.sum(Z*Z)*w/np.sqrt(pi))
Etot = Eee + Een + Enn
pe = np.einsum("ij,ij", D, mol.intor("int1e_r")[2])*BOHR
Q2 = np.einsum("ij,ij", D, mol.intor("int1e_r2"))*BOHR**2 + 4*3/(4*w*w)
ptot = Z @ zA - pe
print(f"LiH R={bond} A, w={w} 1/A, smearing sig={1/(2*w)} A, h={h} A, aL={aL:.0f}, E_RHF = {mf.e_tot*HA:.4f} eV")
print(f"reference: E_ee = {Eee:.6f}, E_en = {Een:.6f}, E_nn = {Enn:.6f}, total = {Etot:.6f} eV")
print(f" in hartree: E_ee = {Eee/HA:.7f}, total = {Etot/HA:.7f}")
print(f"origin at bond centre: p_el = {pe:.4f} e A, Q2_el = {Q2:.4f} e A^2, p_total = {ptot:.4f} e A")

def nel_G(Gv):
    Gb = np.ascontiguousarray(Gv*BOHR)
    return np.concatenate([np.einsum("gij,ij->g", ft_aopair(mol, Gb[i:i+4000]), D)
                           for i in range(0, len(Gb), 4000)])

t = nel_G(np.array([[0, 0, 0], [1.0, 0, 0.7], [0.6, 0.8, 0.7]]))
assert abs(t[0] - 4) < 1e-8 and abs(t[1] - t[2]) < 1e-7

def extent(axis, Lw=40.0, n=800):
    Gv = np.zeros((n, 3))
    Gv[:, axis] = 2*pi*ints(n)/Lw
    lam = np.fft.fftshift(np.fft.ifft(nel_G(Gv)*np.exp(-Gv[:, axis]**2/(8*w*w))).real)
    cum = np.cumsum(lam)
    def cross(v):
        i = np.argmax(cum > v)
        return (i - 1 + (v - cum[i-1])/(cum[i] - cum[i-1]))*Lw/n
    return cross(4 - eps/2) - cross(eps/2)

Dx, Dz = extent(0), extent(2)
Dm = max(Dx, Dz)
print(f"extent leaving {eps} e outside: Dx = {Dx:.2f} A, Dz = {Dz:.2f} A, 2D = {2*Dm:.2f} A")

def rho2_lih(n, L):
    k = ints(n)
    up, inv = np.unique((k[:, None]**2 + k[None, :]**2).ravel(), return_inverse=True)
    gp, gz = np.meshgrid(2*pi/L*np.sqrt(up), 2*pi/L*np.arange(n//2 + 1), indexing="ij")
    ne = nel_G(np.stack([gp.ravel(), 0*gp.ravel(), gz.ravel()], 1)).reshape(gp.shape)
    nuc = sum(Z[i]*np.exp(-1j*gz*zA[i]) for i in range(2))
    damp = np.exp(-(gp*gp + gz*gz)/(4*w*w))
    full = lambda A: A[inv.reshape(n, n)][:, :, abs(k)]
    return full(abs(ne)**2*damp), full(abs(nuc - ne)**2*damp)

cells = (4, 5, 6, 8, 10, 12, 14, 16)
res = {}
print("L(A)  errors in eV: MT electrons, periodic electrons, MT total, periodic total")
for L in cells:
    n = int(round(L/h))
    L3 = (float(L),)*3
    Ae, At = rho2_lih(n, L)
    _, coul, scr = kernels((n,)*3, L3, aL/L)
    res[L] = [KE*energy(A, K, L3) - E0 for A, E0 in ((Ae, Eee), (At, Etot)) for K in (coul + scr, coul)]
    print(f"{L:3d}  {res[L][0]: .3e} {res[L][1]: .5f} {res[L][2]: .3e} {res[L][3]: .5f}")
assert res[4][0] > res[5][0] > res[6][0] > res[8][0] > 0
big = [L for L in cells if L >= 2*Dm]
small = [L for L in cells if L <= Dm]
assert big and small
assert all(abs(res[L][0]) < 1e-4 and abs(res[L][2]) < 1e-4 for L in big)
assert res[small[-1]][0] > 100*abs(res[big[0]][0])

# real-space sum of C(s)[1/|s_MI| - 1/|s|], with C taken from the largest cell
C = np.fft.ifftn(Ae).real / h**3
k = ints(n)
norm = lambda v: h*np.sqrt(v[:, None, None]**2 + v[None, :, None]**2 + v[None, None, :]**2)
for L in (6, 8):
    m = int(round(L/h))
    r0, r1 = norm(k), norm(k - m*np.rint(k/m))
    ok = r1 > 0   # leaves out s = 0, where the bracket is zero, and the other lattice points, where C is negligible
    pred = 0.5*KE*h**3*np.sum(C[ok]*(1/r1[ok] - 1/r0[ok]))
    assert abs(pred/res[L][0] - 1) < 2e-2
    print(f"L={L} A electrons: autocorrelation sum {pred:.3e} eV, MT error {res[L][0]:.3e} eV")

# plain periodic kernel against the multipole law in a cube; remainder is O(L^-5)
eta, R = np.sqrt(pi), lattice(5)
alpha = -(np.sum(erfc(eta*R)/R) + np.sum(np.exp(-pi*pi*R*R/eta**2)/(pi*R*R))
          - 2*eta/np.sqrt(pi) - pi/eta**2)
L = 16
mad, sec = -KE*alpha*16/(2*L), KE*2*pi/(3*L**3)*(4*Q2 - pe*pe)
dip = -KE*2*pi*ptot**2/(3*L**3)
assert abs((mad + sec)/res[L][1] - 1) < 1e-3 and abs(dip/res[L][3] - 1) < 0.1
print(f"alpha = {alpha:.6f}; L=16 A electrons: monopole {mad:.5f} eV + second moment {sec:.5f} eV = {mad+sec:.5f} eV")
print(f"L=16 A total: dipole law {dip:.5f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
bohr = 0.529177 A, hartree = 27.21139 eV, e^2/(4 pi eps0) = 14.39965 eV A
int_cube d3r/r / L^2: closed form 2.3800774, surface quadrature 2.3800774
N=32 aL=8: screen(0)/L^2 = 2.3790551, grid error/(-pi h^2/3) = 0.9997
N=32 aL=12: screen(0)/L^2 = 2.3790551, grid error/(-pi h^2/3) = 0.9997
N=64 aL=8: screen(0)/L^2 = 2.3798217, grid error/(-pi h^2/3) = 0.9999
N=64 screen(8,0,0)/L^2 = -1.7417e-03, kink law -1.7458e-03
N=64 screen(9,0,0)/L^2 = 1.3960e-03, kink law 1.3986e-03
N=64 screen(16,0,0)/L^2 = -5.1102e-04, kink law -5.1133e-04
one Gaussian q=1 e, sig=0.4 A, L=8.0 A, h=0.125 A: E_iso = 10.155162 eV
 a=0.375 1/A: error 2.60874e-04 eV, image sum 2.60874e-04 eV (b=0.3592 1/A)
 a=1 1/A: |error| 2.5e-13 eV
 a=12 1/A: error 1.00257e-03 eV, alias quadrature 1.00257e-03 eV
block D=4h, Lx=5h: E_FFT/E_pair - 1 = 6.812e-02
block D=4h, Lx=6h: E_FFT/E_pair - 1 = 2.442e-02
block D=4h, Lx=7h: E_FFT/E_pair - 1 = 1.026e-02
block D=4h, Lx=8h: E_FFT/E_pair - 1 = 0.000e+00
block D=4h, Lx=9h: E_FFT/E_pair - 1 = 2.220e-16
block D=4h, Lx=10h: E_FFT/E_pair - 1 = 2.220e-16
pair q=1 e, sig=0.2 A, d=5.0 A, h=0.1 A, a=2.0 1/A, Lx=Ly=4.0 A: E_iso = 43.500579 eV
 Lz=7 A: error 4.31989e+00 eV, quadrature 4.31989e+00 eV
 Lz=7 A: 1/(L-d)-1/d = 4.31989 eV, opposite charges error -4.31989 eV
 Lz=8 A: error 1.91997e+00 eV, quadrature 1.91997e+00 eV
 Lz=9 A: error 7.25811e-01 eV, quadrature 7.25806e-01 eV
 Lz=10 A: error 1.28224e-01 eV, quadrature 1.28233e-01 eV
 Lz=11 A: error 3.91280e-03 eV, quadrature 3.90965e-03 eV
 Lz=13 A: |error| 1.4e-09 eV; potential error z=3 A 4.1e-09 V, z=5.5 A 1.07997 V
LiH R=1.6 A, w=2.0 1/A, smearing sig=0.25 A, h=0.2 A, aL=8, E_RHF = -217.2460 eV
reference: E_ee = 110.944183, E_en = -276.309224, E_nn = 189.481772, total = 24.116731 eV
 in hartree: E_ee = 4.0771235, total = 0.8862735
origin at bond centre: p_el = -0.3620 e A, Q2_el = 6.0458 e A^2, p_total = -1.2380 e A
extent leaving 0.001 e outside: Dx = 7.23 A, Dz = 6.20 A, 2D = 14.46 A
L(A)  errors in eV: MT electrons, periodic electrons, MT total, periodic total
  4   3.289e+00 -69.81324 -3.342e-01 -0.78863
  5   7.294e-01 -59.35800  8.207e-03 -0.38463
  6   1.535e-01 -51.03100  2.373e-02 -0.21881
  8   8.444e-03 -39.41900  3.234e-03 -0.09131
 10   6.449e-04 -31.95284  3.324e-04 -0.04656
 12   6.036e-05 -26.81494  3.650e-05 -0.02688
 14   5.554e-06 -23.08075  3.641e-06 -0.01691
 16   4.401e-07 -20.25031 -5.239e-08 -0.01132
L=6 A electrons: autocorrelation sum 1.535e-01 eV, MT error 1.535e-01 eV
L=8 A electrons: autocorrelation sum 8.443e-03 eV, MT error 8.444e-03 eV
alpha = 2.837297; L=16 A electrons: monopole -20.42804 eV + second moment 0.17709 eV = -20.25094 eV
L=16 A total: dipole law -0.01128 eV
ALL CHECKS PASSED
```
